# Why mixed GGA and GGA+U energies need calibration for oxidation: verification in Python

```python
"""
Result under test: a plain-functional metal energy subtracted from a +U oxide
energy is offset by the Hubbard shift of the oxide, with no counterpart in the
metal. The plain functional of this model sees only the total charge of a d
site, not its spin. With it, a constant per metal atom repairs the offset only
for one u and alike oxides. The size of the error and the failure of the
constant for a d0 oxide depend on this choice: both can be much smaller with a
spin-dependent plain functional.

Model: one d orbital per metal site M, one p orbital per oxygen site O.
  U   repulsion of two electrons on one d orbital in the exact Hamiltonian
  u   strength of the Hubbard term in the approximate functional
  N   electrons on a d site, n = occupation per spin
  a   coefficient in the plain site energy U N(N-1)/2 + a N(2-N)
  Q   half the sum of n(1-n) per metal atom;  +U energy = plain energy + u Q
  D   minimum of the +U energy minus minimum of the plain energy
All model energies are in eV, per metal atom unless called total.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import j0, j1

U = 6.0
T_METAL = 1.5
REST = -2.5          # oxygen, s-electron and ionic terms, common to all schemes
MIXING = 0.08        # small, because narrow bands answer strongly to charge
OXIDES = {"A": (1.2, 4.0), "B": (1.0, 5.0), "C": (1.4, 4.0)}  # hopping, gap


def metal_ring(length):
    h = np.zeros((length, length))
    for i in range(length):
        j = (i + 1) % length
        h[i, j] = h[j, i] = -T_METAL
    return h


def oxide_ring(n_metal, hopping, p_level, pp_hopping=0.0):
    size = 2 * n_metal
    h = np.zeros((size, size))
    for i in range(size):
        j = (i + 1) % size
        h[i, j] = h[j, i] = -hopping
    for i in range(1, size, 2):
        h[i, i] = p_level
        j = (i + 2) % size
        h[i, j] = h[j, i] = -pp_hopping
    return h


def many_body(h, d_sites, n_spin):
    """Exact Hamiltonian with n_spin electrons of each spin."""
    size = len(h)
    configs = list(combinations(range(size), n_spin))
    index = {c: k for k, c in enumerate(configs)}
    rows, cols, vals = [], [], []
    for k, c in enumerate(configs):
        rows.append(k)
        cols.append(k)
        vals.append(sum(h[i, i] for i in c))
        for j in c:
            for i in range(size):
                if i in c or h[i, j] == 0.0:
                    continue
                new = tuple(sorted([s for s in c if s != j] + [i]))
                between = sum(min(i, j) < s < max(i, j) for s in c)
                rows.append(index[new])
                cols.append(k)
                vals.append(h[i, j] * (-1) ** between)
    dim = len(configs)
    one_spin = csr_matrix((vals, (rows, cols)), shape=(dim, dim))
    occ = np.zeros((dim, size))
    for k, c in enumerate(configs):
        occ[k, list(c)] = 1.0
    occ_d = occ[:, d_sites]
    eye = identity(dim, format="csr")
    ham = kron(one_spin, eye) + kron(eye, one_spin)
    ham = (ham + diags(U * (occ_d @ occ_d.T).ravel())).tocsr()
    return ham, np.array(configs)


def ground_energy(ham):
    if ham.shape[0] < 500:
        return np.linalg.eigvalsh(ham.toarray())[0]
    start = np.random.default_rng(1).normal(size=ham.shape[0])
    return eigsh(ham, k=1, which="SA", v0=start, tol=1e-10,
                 return_eigenvectors=False)[0]


def mean_field(h, d_sites, n_spin, a, u):
    """Lower of the nonmagnetic and the staggered self-consistent state."""
    n_d = len(d_sites)
    best = None
    for seed in (0.0, 0.4):
        spins = 1 if seed == 0.0 else 2   # nonmagnetic: one spin, then copied
        stagger = seed * (-1.0) ** np.arange(n_d)
        n = np.array([0.5 + stagger, 0.5 - stagger])
        for _ in range(20000):
            total = n.sum(axis=0)
            pot = U * (total - 0.5) + 2 * a * (1 - total) + 0.5 * u * (1 - 2 * n)
            orbitals = []
            for s in range(spins):
                f = h.copy()
                f[d_sites, d_sites] += pot[s]
                orbitals.append(np.linalg.eigh(f)[1][:, :n_spin])
            if spins == 1:
                orbitals.append(orbitals[0])
            site_occ = np.array([np.sum(c * c, axis=1) for c in orbitals])
            new = site_occ[:, d_sites]
            change = np.max(np.abs(new - n))
            if change < 1e-10:
                break
            n = n + MIXING * (new - n)
        assert change < 1e-10, f"not self-consistent: u={u}, start={seed}"
        band = sum(np.sum(c * (h @ c)) for c in orbitals)
        total = new.sum(axis=0)
        q = 0.5 * np.sum(new * (1 - new))
        energy = band + u * q + np.sum(U * total * (total - 1) / 2
                                       + a * total * (2 - total))
        if best is None or energy < best["E"] * n_d - 1e-9:
            best = {"E": energy / n_d, "Q": q / n_d, "N": total.mean(),
                    "shape": np.mean(total * (2 - total)), "orb": orbitals,
                    "occ": site_occ, "n": new}
    return best


# Exact diagonalization against the analytic two-site, two-electron energy
pair = np.array([[0.0, -T_METAL], [-T_METAL, 0.0]])
pair_energy = ground_energy(many_body(pair, [0, 1], 1)[0])
assert abs(pair_energy - (U / 2 - np.sqrt(U**2 / 4 + 4 * T_METAL**2))) < 1e-10

# Metal: the plain functional is fixed by the exact energy of this phase
h_metal, d_metal = metal_ring(6), np.arange(6)
metal_exact = ground_energy(many_body(h_metal, d_metal, 3)[0]) / 6
metal_band = 2 * np.linalg.eigvalsh(h_metal)[:3].sum() / 6
a = metal_exact - metal_band
metal = {u: mean_field(h_metal, d_metal, 3, a, u) for u in (0.0, 2.0, 4.0, 6.0)}
assert abs(metal[0.0]["E"] - metal_exact) < 1e-8  # no lower charge-ordered state
shift_metal = {u: metal[u]["E"] - metal[0.0]["E"] for u in metal}

# Three d1 oxides: exact, plain and +U energies
d_ox = np.arange(0, 12, 2)
exact, ox, shift = {}, {}, {}
for name, (hop, gap) in OXIDES.items():
    p_level = U - gap
    h = oxide_ring(6, hop, p_level)
    ham, configs = many_body(h, d_ox, 9)
    exact[name] = ground_energy(ham) / 6 - 2 * p_level
    ox[name] = {u: mean_field(h, d_ox, 9, a, u) for u in (0.0, 2.0, 4.0, 6.0)}
    for state in ox[name].values():
        state["E"] -= 2 * p_level
    shift[name] = {u: ox[name][u]["E"] - ox[name][0.0]["E"] for u in ox[name]}
    if name == "A":
        h_a, p_a = h, p_level
        hf = mean_field(h, d_ox, 9, 0.0, U)
        up, down = [np.linalg.det(c[configs]) for c in hf["orb"]]
        psi = np.outer(up, down).ravel()
        assert abs(psi @ psi - 1) < 1e-9
        determinant_energy = psi @ (ham @ psi) / 6
        assert abs(determinant_energy - hf["E"]) < 1e-8
        hf_energy = hf["E"] - 2 * p_level

# Variational bounds, concavity and slope of the Hubbard shift
for states, d in [(metal, shift_metal)] + [(ox[k], shift[k]) for k in OXIDES]:
    for u in (2.0, 4.0, 6.0):
        assert u * states[u]["Q"] - 1e-8 <= d[u] <= u * states[0.0]["Q"] + 1e-8
    steps = np.diff([d[u] for u in (0.0, 2.0, 4.0, 6.0)])
    assert steps[0] >= steps[1] - 1e-8 and steps[1] >= steps[2] - 1e-8
    assert 2 * states[6.0]["Q"] - 1e-8 <= steps[2] <= 2 * states[4.0]["Q"] + 1e-8
du = 0.01
slope = (mean_field(h_a, d_ox, 9, a, U + du)["E"]
         - mean_field(h_a, d_ox, 9, a, U - du)["E"]) / (2 * du)
assert abs(slope - ox["A"][6.0]["Q"]) < 1e-4

# Double-counting remainder between its values at the two minimizing states
remainder = ox["A"][6.0]["E"] - hf_energy
rem_low, rem_high = a * ox["A"][6.0]["shape"], a * hf["shape"]
assert rem_low - 1e-8 <= remainder <= rem_high + 1e-8

# Reaction energies and their errors
true_a = exact["A"] - metal_exact + REST
plain_a = ox["A"][0.0]["E"] - metal[0.0]["E"] + REST
mixed_a = {u: ox["A"][u]["E"] - metal[0.0]["E"] + REST for u in ox["A"]}
both_a = ox["A"][6.0]["E"] - metal[6.0]["E"] + REST
err_plain, err_mixed, err_both = [x - true_a for x in
                                  (plain_a, mixed_a[6.0], both_a)]
assert err_mixed > 0.5
assert err_mixed > abs(err_plain) and err_mixed > abs(err_both)

# Calibration on A, trial on B and C, then on a d0 oxide
raw = {k: {u: ox[k][u]["E"] - exact[k] for u in (4.0, 6.0)} for k in OXIDES}
left = {k: {u: raw[k][u] - raw["A"][u] for u in (4.0, 6.0)} for k in ("B", "C")}
for k in ("B", "C"):
    assert abs(left[k][6.0]) < 0.3 * raw[k][6.0]
P_EMPTY = -4.0
h0, d0 = oxide_ring(4, 1.2, P_EMPTY), np.arange(0, 8, 2)
exact0 = ground_energy(many_body(h0, d0, 4)[0]) / 4
empty = mean_field(h0, d0, 4, a, 6.0)
raw0 = empty["E"] - exact0
left0 = raw0 - raw["A"][6.0]
assert abs(left0) > 0.3
assert abs(left0) > max(abs(left[k][6.0]) for k in left)

# Sizes of neglected effects
chain = -4 * T_METAL * quad(lambda x: j0(x) * j1(x) / x
                            / (1 + np.exp(U * x / (2 * T_METAL))),
                            1e-12, 40, limit=200)[0]
a_infinite = chain + 4 * T_METAL / np.pi
long_ring = mean_field(oxide_ring(30, 1.2, p_a), np.arange(0, 60, 2), 45, a, 6.0)
ring_change = long_ring["E"] - 2 * p_a - ox["A"][6.0]["E"]
T_PP, U_P = 0.5, 4.0
h_pp = oxide_ring(6, 1.2, p_a, T_PP)
raw_pp = (mean_field(h_pp, d_ox, 9, a, 6.0)["E"]
          - ground_energy(many_body(h_pp, d_ox, 9)[0]) / 6)
holes = 1 - ox["A"][6.0]["occ"][:, 1::2]
p_repulsion = U_P * np.mean(holes[0] * holes[1])
filling = 0.8
five_fold = 0.5 * 6.0 * 10 * filling * (1 - filling)
TEMP, TORR, BOND = 1000.0, 760.0, 1.21e-10
kt = const.k * TEMP
m_o = 16.0 * const.atomic_mass
pressure = TORR * const.torr
translation = (2 * np.pi * 2 * m_o * kt / const.h**2) ** 1.5 * kt / pressure
rotation = 8 * np.pi**2 * (m_o * BOND**2 / 2) * kt / (2 * const.h**2)
half_mu = -0.5 * kt * np.log(translation * rotation * 3) / const.e

print(f"U = {U:.1f} eV, metal hopping = {T_METAL:.1f} eV, REST = {REST:.1f} eV")
for k, (hop, gap) in OXIDES.items():
    print(f"oxide {k}: p-d hopping {hop:.1f} eV, charge-transfer gap {gap:.1f} eV")
print(f"metal band energy              {metal_band:8.4f} eV")
print(f"metal exact energy             {metal_exact:8.4f} eV")
print(f"coefficient a                  {a:8.4f} eV")
print("Hubbard shift D and Q per metal atom")
for u in (0.0, 2.0, 4.0, 6.0):
    print(f" u={u:.0f} eV: metal D {shift_metal[u]:.4f} eV, Q {metal[u]['Q']:.4f};"
          f" oxide A D {shift['A'][u]:.4f} eV, Q {ox['A'][u]['Q']:.4f}")
print(f"slope dD/du, oxide A, u=6 eV   {slope:8.4f} (no unit)")
print(f"upper bound u*Q0, oxide A      {6 * ox['A'][0.0]['Q']:8.4f} eV")
print(f"lower bound u*Qu, oxide A      {6 * ox['A'][6.0]['Q']:8.4f} eV")
for u in (0.0, 6.0):
    n = ox["A"][u]["n"][:, 0]
    print(f"oxide A, u={u:.0f} eV: d occupations {n[0]:.3f}, {n[1]:.3f}")
print(f"oxide A exact energy           {exact['A']:8.4f} eV")
print(f"oxide A plain energy           {ox['A'][0.0]['E']:8.4f} eV")
print(f"oxide A +U energy, u=6 eV      {ox['A'][6.0]['E']:8.4f} eV")
print(f"oxide A Hartree-Fock energy    {hf_energy:8.4f} eV")
print(f"double-counting remainder      {remainder:8.4f} eV")
print(f"its bounds                     {rem_low:.4f} to {rem_high:.4f} eV")
print(f"oxidation of A, exact          {true_a:8.4f} eV")
print(f"oxidation of A, plain          {plain_a:8.4f} eV, error {err_plain:+.4f} eV")
print(f"oxidation of A, +U throughout  {both_a:8.4f} eV, error {err_both:+.4f} eV")
for u in (2.0, 4.0, 6.0):
    print(f"oxidation of A, mixed, u={u:.0f} eV {mixed_a[u]:8.4f} eV,"
          f" error {mixed_a[u] - true_a:+.4f} eV")
for u in (4.0, 6.0):
    print(f"constant c from A, u={u:.0f} eV     {-raw['A'][u]:8.4f} eV")
    for k in ("B", "C"):
        print(f" oxide {k}: raw error {raw[k][u]:+.4f} eV,"
              f" after c {left[k][u]:+.4f} eV")
print(f"d0 oxide: p-d hopping 1.2 eV, p level {P_EMPTY:.1f} eV, N {empty['N']:.3f}")
print(f" d0 oxide, u=6 eV: raw error {raw0:+.4f} eV, after c {left0:+.4f} eV")
print("Neglected effects")
print(f" a for an endless metal chain  {a_infinite:8.4f} eV")
print(f" oxide A +U, 30 M minus 6 M    {ring_change:+8.4f} eV")
print(f" O-O hopping {T_PP} eV: raw error of A changes"
      f" {raw_pp - raw['A'][6.0]:+.4f} eV")
print(f" repulsion {U_P} eV on O: about  {p_repulsion:8.4f} eV")
print(f" u*Q, even d shell with 8 electrons, u=6 eV: {five_fold:.2f} eV")
print(f" half O2 chemical potential, {TEMP:.0f} K, {TORR:.0f} Torr: {half_mu:.2f} eV")
print("no test failed")
```

Running it gives:

```
U = 6.0 eV, metal hopping = 1.5 eV, REST = -2.5 eV
oxide A: p-d hopping 1.2 eV, charge-transfer gap 4.0 eV
oxide B: p-d hopping 1.0 eV, charge-transfer gap 5.0 eV
oxide C: p-d hopping 1.4 eV, charge-transfer gap 4.0 eV
metal band energy               -2.0000 eV
metal exact energy              -0.9172 eV
coefficient a                    1.0828 eV
Hubbard shift D and Q per metal atom
 u=0 eV: metal D 0.0000 eV, Q 0.2500; oxide A D 0.0000 eV, Q 0.2299
 u=2 eV: metal D 0.5000 eV, Q 0.2500; oxide A D 0.4410 eV, Q 0.1720
 u=4 eV: metal D 0.9917 eV, Q 0.2104; oxide A D 0.6941 eV, Q 0.0978
 u=6 eV: metal D 1.2909 eV, Q 0.1064; oxide A D 0.8577 eV, Q 0.0685
slope dD/du, oxide A, u=6 eV     0.0685 (no unit)
upper bound u*Q0, oxide A        1.3791 eV
lower bound u*Qu, oxide A        0.4109 eV
oxide A, u=0 eV: d occupations 0.642, 0.642
oxide A, u=6 eV: d occupations 0.993, 0.154
oxide A exact energy            -0.6853 eV
oxide A plain energy            -0.4506 eV
oxide A +U energy, u=6 eV        0.4071 eV
oxide A Hartree-Fock energy     -0.6550 eV
double-counting remainder        1.0621 eV
its bounds                     1.0596 to 1.0643 eV
oxidation of A, exact           -2.2681 eV
oxidation of A, plain           -2.0334 eV, error +0.2347 eV
oxidation of A, +U throughout   -2.4666 eV, error -0.1985 eV
oxidation of A, mixed, u=2 eV  -1.5924 eV, error +0.6757 eV
oxidation of A, mixed, u=4 eV  -1.3393 eV, error +0.9288 eV
oxidation of A, mixed, u=6 eV  -1.1757 eV, error +1.0924 eV
constant c from A, u=4 eV      -0.9288 eV
 oxide B: raw error +1.0017 eV, after c +0.0729 eV
 oxide C: raw error +0.8954 eV, after c -0.0334 eV
constant c from A, u=6 eV      -1.0924 eV
 oxide B: raw error +1.0879 eV, after c -0.0045 eV
 oxide C: raw error +1.0982 eV, after c +0.0058 eV
d0 oxide: p-d hopping 1.2 eV, p level -4.0 eV, N 0.112
 d0 oxide, u=6 eV: raw error +0.3024 eV, after c -0.7900 eV
Neglected effects
 a for an endless metal chain    1.0493 eV
 oxide A +U, 30 M minus 6 M     +0.0000 eV
 O-O hopping 0.5 eV: raw error of A changes -0.0046 eV
 repulsion 4.0 eV on O: about    0.0215 eV
 u*Q, even d shell with 8 electrons, u=6 eV: 4.80 eV
 half O2 chemical potential, 1000 K, 760 Torr: -1.09 eV
no test failed
```
